**Combined standard uncertainty of a valence-band offset**

The offset is the lineup `L` of the average potentials plus the bulk valence edge of A minus that of B, each edge measured from its own average potential. For pairwise uncorrelated errors with standard uncertainties `u_L` = 0.10 eV and `u_A` = `u_B` = 0.08 eV, the combined standard uncertainty is 0.151 eV, or 0.15 eV to two figures. The program builds the two absolute edges for each set of errors and asserts that the standard deviation of their difference agrees with the propagation formula for fixed-size, skewed, rectangular, and dependent but uncorrelated errors. It also asserts the formula for correlated edge errors, the effect of halving selected uncertainties, and the largest error of 0.26 eV for fixed-size errors. A seeded sample of one million draws is compared with the error function for normal errors, at one and two standard uncertainties. The output shows that the uncertainty ranges from 0.10 to 0.19 eV as the correlation of the edge errors goes from +1 to −1. The central values are round model parameters and describe no particular material.

## Program and output

```python
"""Combined standard uncertainty of a valence-band offset.

Result under test: for offset = lineup + edge_A - edge_B with pairwise
uncorrelated errors, u^2 = u_L^2 + u_A^2 + u_B^2. With u_L = 0.10 eV and
u_A = u_B = 0.08 eV this gives 0.15 eV to two figures.
If only the edge errors are correlated (coefficient r), the term
-2 r u_A u_B is added to u^2.

lineup : average potential energy in A minus that in B (eV)
edge_X : bulk valence edge of X above its average potential energy (eV)
u_L, u_A, u_B : standard uncertainties of lineup, edge_A, edge_B (eV)
"""
from itertools import product
from math import erf, sqrt
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
LINEUP, EDGE_A, EDGE_B = 0.40, 5.10, 4.60
U_L, U_A, U_B = 0.10, 0.08, 0.08


def offset(d_l=0.0, d_a=0.0, d_b=0.0):
    """Difference of absolute valence edges, with errors in the inputs."""
    average_b = 0.0
    average_a = average_b + LINEUP + d_l
    absolute_a = average_a + EDGE_A + d_a
    absolute_b = average_b + EDGE_B + d_b
    return absolute_a - absolute_b


def formula(u_l, u_a, u_b, r=0.0):
    return sqrt(u_l**2 + u_a**2 + u_b**2 - 2 * r * u_a * u_b)


def spread(cases):
    """Mean and standard deviation from (probability, d_l, d_a, d_b)."""
    p = np.array([c[0] for c in cases])
    x = np.array([offset(*c[1:]) for c in cases])
    assert abs(p.sum() - 1) < 1e-12
    mean = p @ x
    return mean, sqrt(p @ (x - mean) ** 2)


def sign_cases(u_l, u_a, u_b, r=0.0):
    """Errors of fixed size; the edge signs have correlation r."""
    return [(0.5 * (1 + r * a * b) / 4, s * u_l, a * u_a, b * u_b)
            for s, a, b in product((-1, 1), repeat=3)]


def independent_cases(nodes, weights):
    """Independent errors from one zero-mean, unit-variance shape."""
    n = range(len(nodes))
    return [(weights[i] * weights[j] * weights[k],
             U_L * nodes[i], U_A * nodes[j], U_B * nodes[k])
            for i, j, k in product(n, repeat=3)]


central = offset()
combined = formula(U_L, U_A, U_B)

# Different error shapes must give the same standard deviation.
mean_sign, sd_sign = spread(sign_cases(U_L, U_A, U_B))
p = 0.2
skewed = independent_cases([sqrt((1 - p) / p), -sqrt(p / (1 - p))],
                           [p, 1 - p])
mean_skew, sd_skew = spread(skewed)
x, w = np.polynomial.legendre.leggauss(6)
mean_rect, sd_rect = spread(independent_cases(sqrt(3) * x, w / 2))

# Uncorrelated but dependent: lineup sign is the product of edge signs.
dependent = [(0.25, a * b * U_L, a * U_A, b * U_B)
             for a, b in product((1, -1), repeat=2)]
for i, j in ((1, 2), (1, 3), (2, 3)):
    assert abs(sum(c[0] * c[i] * c[j] for c in dependent)) < 1e-15
mean_dep, sd_dep = spread(dependent)
for mean, sd in ((mean_sign, sd_sign), (mean_skew, sd_skew),
                 (mean_rect, sd_rect), (mean_dep, sd_dep)):
    assert abs(mean - central) < 1e-12
    assert abs(sd - combined) < 1e-12
assert round(sd_sign, 2) == 0.15

# Correlated edge errors.
correlated = {}
for r in (-1.0, -0.5, 0.0, 0.5, 1.0):
    correlated[r] = spread(sign_cases(U_L, U_A, U_B, r))[1]
    assert abs(correlated[r] - formula(U_L, U_A, U_B, r)) < 1e-12
assert correlated[1.0] < correlated[0.0] < correlated[-1.0]

# Effect of halving selected uncertainties.
options = {"lineup halved": (U_L / 2, U_A, U_B),
           "one edge halved": (U_L, U_A / 2, U_B),
           "both edges halved": (U_L, U_A / 2, U_B / 2)}
improved = {}
for name, u in options.items():
    improved[name] = spread(sign_cases(*u))[1]
    assert abs(improved[name] - formula(*u)) < 1e-12

# Largest error when every input error has fixed size.
largest = max(abs(offset(*c[1:]) - central)
              for c in sign_cases(U_L, U_A, U_B))
assert abs(largest - (U_L + U_A + U_B)) < 1e-12

# Coverage by sampling; one million draws give about 0.0005 noise.
rng = np.random.default_rng(12345)
size = 1_000_000
scales = np.array([U_L, U_A, U_B])[:, None]
normal = offset(*(scales * rng.standard_normal((3, size)))) - central
uniform = offset(*(scales * rng.uniform(-sqrt(3), sqrt(3), (3, size))))
uniform = uniform - central
cover_1 = np.mean(abs(normal) < combined)
cover_2 = np.mean(abs(normal) < 2 * combined)
cover_rect = np.mean(abs(uniform) < combined)
assert abs(cover_1 - erf(1 / sqrt(2))) < 0.0025
assert abs(cover_2 - erf(2 / sqrt(2))) < 0.0025

print(f"lineup: {LINEUP:.2f} eV")
print(f"bulk edge A: {EDGE_A:.2f} eV")
print(f"bulk edge B: {EDGE_B:.2f} eV")
print(f"central valence offset: {central:.2f} eV")
print(f"lineup uncertainty: {U_L:.2f} eV")
print(f"edge A uncertainty: {U_A:.2f} eV")
print(f"edge B uncertainty: {U_B:.2f} eV")
print(f"lineup variance: {U_L**2:.4f} eV^2")
print(f"variance of each edge: {U_A**2:.4f} eV^2")
print(f"combined variance: {combined**2:.4f} eV^2")
print(f"combined standard uncertainty: {combined:.4f} eV")
print(f"rounded to two figures: {combined:.2f} eV")
print(f"same in hartree: {combined / HARTREE_EV:.5f} hartree")
print(f"central offset in hartree: {central / HARTREE_EV:.4f} hartree")
print(f"enumerated, fixed-size errors: {sd_sign:.4f} eV")
print(f"enumerated, skewed errors: {sd_skew:.4f} eV")
print(f"quadrature, rectangular errors: {sd_rect:.4f} eV")
print(f"enumerated, dependent errors: {sd_dep:.4f} eV")
for c in dependent:
    signs = f"A {'+' if c[2] > 0 else '-'}, B {'+' if c[3] > 0 else '-'}"
    print(f"dependent case {signs}: offset error "
          f"{offset(*c[1:]) - central:+.2f} eV")
for r, value in correlated.items():
    print(f"edge correlation {r:+.1f}: uncertainty {value:.4f} eV")
print(f"lineup share of variance: {100 * U_L**2 / combined**2:.1f} %")
print(f"share of each edge: {100 * U_A**2 / combined**2:.1f} %")
for name, value in improved.items():
    print(f"{name}: uncertainty {value:.4f} eV")
print(f"mistake, only one edge counted: {formula(U_L, U_A, 0):.4f} eV")
print(f"largest error, fixed-size errors: {largest:.2f} eV")
print(f"normal errors within 1 u: {100 * cover_1:.1f} %")
print(f"normal errors within 2 u: {100 * cover_2:.1f} %")
print(f"rectangular errors within 1 u: {100 * cover_rect:.1f} %")
print("all good")
```

It prints:

```
lineup: 0.40 eV
bulk edge A: 5.10 eV
bulk edge B: 4.60 eV
central valence offset: 0.90 eV
lineup uncertainty: 0.10 eV
edge A uncertainty: 0.08 eV
edge B uncertainty: 0.08 eV
lineup variance: 0.0100 eV^2
variance of each edge: 0.0064 eV^2
combined variance: 0.0228 eV^2
combined standard uncertainty: 0.1510 eV
rounded to two figures: 0.15 eV
same in hartree: 0.00555 hartree
central offset in hartree: 0.0331 hartree
enumerated, fixed-size errors: 0.1510 eV
enumerated, skewed errors: 0.1510 eV
quadrature, rectangular errors: 0.1510 eV
enumerated, dependent errors: 0.1510 eV
dependent case A +, B +: offset error +0.10 eV
dependent case A +, B -: offset error +0.06 eV
dependent case A -, B +: offset error -0.26 eV
dependent case A -, B -: offset error +0.10 eV
edge correlation -1.0: uncertainty 0.1887 eV
edge correlation -0.5: uncertainty 0.1709 eV
edge correlation +0.0: uncertainty 0.1510 eV
edge correlation +0.5: uncertainty 0.1281 eV
edge correlation +1.0: uncertainty 0.1000 eV
lineup share of variance: 43.9 %
share of each edge: 28.1 %
lineup halved: uncertainty 0.1237 eV
one edge halved: uncertainty 0.1342 eV
both edges halved: uncertainty 0.1149 eV
mistake, only one edge counted: 0.1281 eV
largest error, fixed-size errors: 0.26 eV
normal errors within 1 u: 68.3 %
normal errors within 2 u: 95.4 %
rectangular errors within 1 u: 66.4 %
all good
```
